# Gutzwiller-transcorrelated Hubbard model in momentum space and projective determination of J

**Q.** What is being transformed, and with which conventions?

**A.** The Hubbard model on a periodic lattice of $M$ sites, each with $z$ neighbours and at least three sites along each axis, so that the neighbours are distinct:

$$H=-t\sum_{\sigma}\sum_{l,\delta}d^\dagger_{m\sigma}d_{l\sigma}+UD,\qquad m=l+\delta,\qquad D=\sum_l n_{l\uparrow}n_{l\downarrow}.$$

The vector $\delta$ runs over all $z$ neighbours, so each bond occurs in both directions. $D$ counts doubly occupied sites. The eigenstate is written as $\Psi=e^{JD}X$ with real $J$. Then $H\Psi=E\Psi$ becomes

$$\bar H X=EX,\qquad \bar H=e^{-JD}He^{JD}.$$

This similarity transformation keeps the spectrum, but $\bar H$ is not Hermitian. The hope is that $X$ is closer than $\Psi$ to a single determinant.

**Q.** Expanding $\bar H$ in nested commutators of $D$ with the hopping gives an endless series. How can it be summed?

**A.** By counting instead of commuting. $UD$ commutes with $e^{JD}$ and is unchanged. Let an electron of spin $\sigma$ hop from $l$ to $m$. The opposite spin $\bar\sigma$ does not move, so $D$ changes by $n_{m\bar\sigma}-n_{l\bar\sigma}$. The right factor gives $e^{JD}$ with the old count and the left factor gives $e^{-JD}$ with the new one. Hence

$$e^{-JD}d^\dagger_{m\sigma}d_{l\sigma}e^{JD}=d^\dagger_{m\sigma}d_{l\sigma}\,e^{J(n_{l\bar\sigma}-n_{m\bar\sigma})}.$$

Since $n^2=n$, we have $e^{Jn}=1+(e^J-1)n$. Multiplying the two factors and using $(e^J-1)(e^{-J}-1)=2-e^J-e^{-J}=-\lambda$, with $\lambda=2(\cosh J-1)$,

$$e^{J(n_l-n_m)}=1+(e^J-1)n_l+(e^{-J}-1)n_m-\lambda n_ln_m .$$

The hop thus depends on at most two electrons of the other spin, and nothing beyond three-body terms arises.

**Q.** The momentum labels are where I expect errors. Which momentum carries the band energy in each term?

**A.** Use $d_{l\sigma}=M^{-1/2}\sum_k e^{ik\cdot r_l}c_{k\sigma}$ and $\varepsilon_k=-t\sum_\delta e^{ik\cdot\delta}$, which is real and even because $\delta$ and $-\delta$ both occur. Momenta are understood modulo reciprocal lattice vectors. The first term gives $\sum_{k\sigma}\varepsilon_k n_{k\sigma}$.

For the $n_l$ term, let $p',p$ be the created and annihilated momenta of spin $\sigma$, and $q',q$ those of $\bar\sigma$. The phase is

$$e^{-ip'\cdot(r_l+\delta)}e^{i(p-q'+q)\cdot r_l}.$$

The sum over $l$ gives $M$ and enforces $p'+q'=p+q$; the sum over $\delta$ with $-t$ gives $\varepsilon_{p'}$. For the $n_m$ term, write $r_l=r_m-\delta$: now only the annihilated $p$ carries $\delta$, which gives $\varepsilon_p$. With $p'=p-k$, $q'=q+k$, and four factors $M^{-1/2}$ times $M$, the two-body part is

$$\frac1M\sum_{pqk\sigma}\omega(p,k)\,c^\dagger_{p-k,\sigma}c^\dagger_{q+k,\bar\sigma}c_{q\bar\sigma}c_{p\sigma},$$

$$\omega(p,k)=\tfrac U2+(e^J-1)\varepsilon_{p-k}+(e^{-J}-1)\varepsilon_p .$$

The half in $U/2$ is there because the sum over $\sigma$ counts the repulsion twice.

**Q.** And the three-body term?

**A.** For $l\ne m$, two anticommutations give $n_mn_l=d^\dagger_md^\dagger_ld_ld_m$. At site $m$ let $\bar\sigma$ go from $q$ to $q+k'$, and at site $l$ from $s$ to $s+k$. The phase is

$$e^{-i(p'+k')\cdot r_m}e^{i(p-k)\cdot(r_m-\delta)}.$$

The sum over $m$ enforces $p'=p-k-k'$, and the $\delta$ sum gives $\varepsilon_{p-k}$. Six factors $M^{-1/2}$ times $M$ leave $M^{-2}$:

$$-\frac{\lambda}{M^2}\sum_{pqskk'\sigma}\varepsilon_{p-k}\,c^\dagger_{p-k-k',\sigma}c^\dagger_{q+k',\bar\sigma}c^\dagger_{s+k,\bar\sigma}c_{s\bar\sigma}c_{q\bar\sigma}c_{p\sigma}.$$

The three pieces were compared with $e^{-JD}He^{JD}$ as full matrices on a five-site ring, for all particle numbers. They agree to rounding error. Without the three-body piece the largest discrepancy is $0.37\,t$ at the tested value $J=-0.6$.

**Q.** I expected a renormalised hopping, yet the one-body term is the bare $\varepsilon_k$.

**A.** With operators ordered relative to the vacuum it is bare: a lone electron has no partner to correlate with. A renormalised hopping appears once the interaction terms are averaged over a reference state. Take a Fermi sea $\Phi$ with the lowest $N$ orbitals filled for each spin. I assume a closed shell with the symmetry of the lattice, so that the filling $n=N/M$ and the bond order $\gamma=\langle d^\dagger_{m\sigma}d_{l\sigma}\rangle$ are the same for all sites, bonds and spins.

Wick's theorem, with $\delta X=X-\langle X\rangle$ for one-body operators, gives for $l\neq m$

$$n_ln_m=n^2-\gamma^2+n(\delta n_l+\delta n_m)-\gamma\,\delta(d^\dagger_md_l+d^\dagger_ld_m)+\ldots,$$

where the dots are a normal-ordered two-body term. The minus signs come from $d_ld^\dagger_m=-d^\dagger_md_l$.

There are three contributions to the one-body operator for spin $\sigma$:

1. The hop of $\sigma$ is kept and $\bar\sigma$ is averaged. Because $(e^J-1)+(e^{-J}-1)=\lambda$, the factor is $1+\lambda n-\lambda(n^2-\gamma^2)$, which gives $\varepsilon_k[1+\lambda(n(1-n)+\gamma^2)]$.
2. The hop of $\bar\sigma$ is averaged to $\gamma$ and its dependence on $\sigma$ is kept:
$$-t\gamma\sum_{l,\delta}\big[(e^J-1)\delta n_l+(e^{-J}-1)\delta n_m-\lambda n(\delta n_l+\delta n_m)+\lambda\gamma\,\delta(d^\dagger_md_l+d^\dagger_ld_m)\big].$$
The density terms add to $-tz\gamma\lambda(1-2n)\sum_l\delta n_l$. The two bond terms are equal after summing over both directions, and give $2\lambda\gamma^2\varepsilon_k$.
3. The repulsion gives $Un$.

With the kinetic energy of the sea, $E_T=-2tzM\gamma$, the sum is

$$f_k=\varepsilon_k\,\frac{t_{\rm eff}}{t}+Un+\lambda(1-2n)\frac{E_T}{2M},\qquad \frac{t_{\rm eff}}{t}=1+\lambda\big[n(1-n)+3\gamma^2\big].$$

Adding an electron to an empty orbital of $\Phi$ changes $\langle\bar H\rangle$ by $f_k$, and removing one from a filled orbital changes it by $-f_k$. This was tested for every orbital in the three finite systems discussed below.

**Q.** That makes the hopping larger. Should correlation not hinder motion?

**A.** This $t_{\rm eff}$ is a coefficient in a non-Hermitian operator, not a quasiparticle bandwidth. For $J<0$, a hop that creates a doublon is multiplied by $e^{-J}>1$ and the reverse hop by $e^J<1$. In the sea, $J(n_l-n_m)$ has zero mean, and the mean of an exponential is at least the exponential of the mean, so the factor in contribution 1 cannot fall below one. Contribution 2 adds a further positive $2\lambda\gamma^2$. The suppression of doublons sits in the factor $e^{JD}$ that has been taken out of the wavefunction.

**Q.** Then fix $J$ by projecting on the Fermi sea: $\langle\Phi|\bar H-E|\Phi\rangle=0$.

**A.** That is one equation for two unknowns. It gives the energy as a function of $J$. Averaging the hop and its factor over separate spins,

$$E(J)=E_T\big[1+\lambda(n(1-n)+\gamma^2)\big]+UMn^2 .$$

**Q.** So minimise it.

**A.** The expectation value of a non-Hermitian operator in $\Phi$ is not a variational bound. Here $E_T<0$, and $\lambda$ is even in $J$ and grows without limit, so $E(J)$ has its maximum at $J=0$ and no minimum. For six sites, half filled, with $U=4t$, the choice $J=-2$ gives $-17.96\,t$, whereas exact diagonalization gives $-3.67\,t$.

A second projection is needed. The residual $(\bar H-E)\Phi$ cannot in general be made zero with one parameter. We can require it to be orthogonal to $\Phi$ and to the direction in which the factor $e^{JD}$ can change the state, $D\Phi$. Subtracting $\langle D\rangle$ times the first condition from the second leaves

$$\langle\Phi|(D-\langle D\rangle)\bar H|\Phi\rangle=0 .$$

**Q.** Does this involve all excited determinants?

**A.** No. Write $n_{l\uparrow}n_{l\downarrow}=n^2+n(\delta n_{l\uparrow}+\delta n_{l\downarrow})+\delta n_{l\uparrow}\delta n_{l\downarrow}$. Summed over $l$, the linear terms are the deviation of the particle number, which vanishes on $\Phi$. In the last term each $\delta n_l$ moves one electron from a filled to an empty orbital, since its diagonal part cancels against $n$. Let $u\uparrow,v\downarrow$ be filled and $a\uparrow,b\downarrow$ empty. The sum over $l$ enforces $a+b=u+v$, and

$$(D-\langle D\rangle)\Phi=\frac1M\sum_{uvab}\Phi_{uv}^{ab},\qquad \Phi_{uv}^{ab}=c^\dagger_{a\uparrow}c_{u\uparrow}c^\dagger_{b\downarrow}c_{v\downarrow}\Phi .$$

All amplitudes are equal. The condition is therefore $\sum W=0$ with $W=\langle\Phi_{uv}^{ab}|\bar H|\Phi\rangle$.

**Q.** The three-body vertex must contribute to $W$ as well.

**A.** It does, with one $\bar\sigma$ pair averaged. The two-body vertex, with either spin hopping, gives

$$\frac1M\big[U+(e^J-1)(\varepsilon_a+\varepsilon_b)+(e^{-J}-1)(\varepsilon_u+\varepsilon_v)\big].$$

For the three-body term with $\uparrow$ hopping, insert the one-body part of $n_ln_m$. The densities give $n(\varepsilon_a+\varepsilon_u)$ by the phase rules already found. The bond operators have these phases:

- $d^\dagger_{m\uparrow}d_{l\uparrow}d^\dagger_{m\downarrow}d_{l\downarrow}$ carries $e^{-i(a+b)\cdot\delta}$, hence $\varepsilon_{a+b}=\varepsilon_{u+v}$.
- $d^\dagger_{m\uparrow}d_{l\uparrow}d^\dagger_{l\downarrow}d_{m\downarrow}$ carries $e^{-i(a-v)\cdot\delta}$, hence $\varepsilon_{a-v}=\varepsilon_{u-b}$.

Both enter with $-\gamma$. The $\downarrow$ hop gives $n(\varepsilon_b+\varepsilon_v)$ and the same two bond energies. Altogether

$$\begin{aligned}MW={}&U+(e^J-1)(\varepsilon_a+\varepsilon_b)+(e^{-J}-1)(\varepsilon_u+\varepsilon_v)\\&-\lambda\big[n(\varepsilon_a+\varepsilon_b+\varepsilon_u+\varepsilon_v)-2\gamma(\varepsilon_{u+v}+\varepsilon_{u-b})\big].\end{aligned}$$

**Q.** Must $J$ now be found by iteration?

**A.** A quadratic equation suffices. Let $S$ be the number of doubles, and let $A$, $B$, $C$ be the sums over them of $\varepsilon_a+\varepsilon_b$, $\varepsilon_u+\varepsilon_v$ and $\varepsilon_{u+v}+\varepsilon_{u-b}$. Put $K=n(A+B)-2\gamma C$ and $x=e^J$, so $\lambda=x+1/x-2$. Then

$$US+(x-1)A+\Big(\frac1x-1\Big)B-\Big(x+\frac1x-2\Big)K=0,$$

and multiplication by $x$ gives

$$(A-K)x^2+(US-A-B+2K)x+(B-K)=0 .$$

**Q.** Two roots. Which one, and is it positive?

**A.** If $A-K>0>B-K$, the product of the roots is negative and there is one positive root. I have not proved this condition for every filling; it holds in all the cases below. At $x=0$ the polynomial equals $B-K<0$, and at $x=1$ it equals $US$. For $U>0$ the root therefore lies between 0 and 1, so $J<0$ and doublons are suppressed.

For weak repulsion, keeping first order in $J$ gives $US+J(A-B)=0$, so

$$J\simeq-\frac{US}{A-B}.$$

Here $A>B$ because empty orbitals lie above filled ones. For strong repulsion $x$ is small, the $x^2$ term drops out, and $e^J\simeq(K-B)/(US)$: the amplitude of a doublon falls as $t/U$.

**Q.** Show me one case that I can count by hand.

**A.** Take the six-site ring with three electrons of each spin and $U=4t$. These are round model parameters. In units of $2\pi/6$ the filled momenta are $-1,0,1$ with energies $-t,-2t,-t$, and the empty ones are $2,3,4$ with energies $t,2t,t$. Thus $n=1/2$, $\gamma=(1+\tfrac12+\tfrac12)/6=1/3$ and $E_T=-8t$.

Sort the ordered pairs by total momentum modulo 6. For totals $0,1,5,2,4$ there are $3,2,2,1,1$ filled pairs and equally many empty pairs, so

$$S=9+4+4+1+1=19 .$$

The empty-pair energies for these totals sum to $8t,6t,6t,2t,2t$. Weighting with the number of filled pairs,

$$A=(3\cdot8+2\cdot6+2\cdot6+2+2)\,t=52\,t .$$

**Q.** And $B$ and $C$?

**A.** Half filling on a bipartite lattice settles them. There is a vector $Q$ with $\varepsilon_{k+Q}=-\varepsilon_k$, and for a closed shell $k$ is filled when $k+Q$ is empty. Replacing $(u,v,a,b)$ by $(a+Q,b+Q,u+Q,v+Q)$ maps the doubles onto themselves, so $B=-A$. Replacing only $v\to Q-b$ and $b\to Q-v$ also conserves momentum. It turns $\varepsilon_{u+v}$ into $-\varepsilon_{u-b}$ and $\varepsilon_{u-b}$ into $-\varepsilon_{u+v}$, so $C=-C=0$. Hence $K=0$, and dividing the quadratic by $x$ gives $A(x-1/x)=-US$, or

$$\sinh J=-\frac{US}{2A}.$$

In the example $\sinh J=-4\cdot19/104=-0.731$ and $J=-0.678$. Then $\lambda=0.477$ and

$$t_{\rm eff}/t=1+0.477\left(\tfrac14+\tfrac39\right)=1.278,$$

$$E(J)=-8t\left[1+0.477\left(\tfrac14+\tfrac19\right)\right]+6t=-3.38\,t .$$

**Q.** How good is that?

**A.** The uncorrelated sea has $-2.00\,t$ and exact diagonalization of the same ring gives $-3.67\,t$, so the projection recovers about 83% of the difference. The variational Gutzwiller state, which minimises the ordinary mean energy of $e^{JD}\Phi$, has $J=-0.765$ and $-3.54\,t$. The two prescriptions differ. Evaluated with the projected $J$, the ordinary mean energy is $-3.52\,t$, close to that minimum. The projected energy lies above the exact one here, but nothing in its derivation guarantees this.

**Q.** Has the wavefunction really become simpler?

**A.** For the right eigenvector, yes. The weight of $\Phi$ in the normalised ground state is 0.69; in $e^{-JD}\Psi$ it is 0.96. In the left eigenvector $e^{JD}\Psi$ it drops to 0.35, because there the doublons are suppressed a second time. The gain is one-sided. The weight reached also depends on size and coupling: for ten sites at $U=4t$ it rises from 0.45 to 0.85, and for six sites at $U=10t$ from 0.27 to 0.82.

Nor do the individual couplings vanish. At $J=0$ every $W$ equals $U/M=0.67\,t$. At the projected $J$ they range from $-0.31\,t$ to $0.34\,t$, with root mean square $0.16\,t$. Their sum is zero. These opposite-spin doubles are not the whole residual: the three-body term also couples $\Phi$ to same-spin doubles and to triples, which are absent at $J=0$. In the squared norm of $(\bar H-E)\Phi$ the three classes contribute $0.46\,t^2$, $0.06\,t^2$ and $0.001\,t^2$, against $8.44\,t^2$ at $J=0$. What remains must be treated by a further many-body method.

**Q.** Half filling killed $K$. Does the general equation survive elsewhere?

**A.** Take a $3\times3$ torus with five electrons of each spin and $U=4t$. Here $S=52$, $A=208t$, $B=-176t$ and $K=32t$. The quadratic is $176x^2+240x-208=0$, whose positive root is $x=0.601$, so $J=-0.508$. An eight-site ring with three electrons of each spin has $K=-7.24\,t$ and $J=-0.660$. Its projected energy is $-6.58\,t$, against $-6.67\,t$ from exact diagonalization and $-5.16\,t$ for the sea. In all three systems the root was tested against a direct solution of the projection condition in the many-body space.

**Q.** Is $J$ an artefact of small rings, or does it have a limit?

**A.** It has one, in closed form for the half-filled chain. Define $\gamma_r=M^{-1}\sum_{\rm filled}e^{ikr}$ and $p_r=M^{-1}\sum_{\rm empty}e^{ikr}=\delta_{r0}-\gamma_r$. Writing momentum conservation as $M^{-1}\sum_r e^{i(a+b-u-v)r}$,

$$\frac S{M^3}=\sum_r p_r^2\gamma_r^2,\qquad \frac A{M^3}=-2t\sum_r(p_{r+1}+p_{r-1})\,p_r\gamma_r^2 .$$

For $M\to\infty$, $\gamma_0=1/2$ and $\gamma_r=\sin(\pi r/2)/(\pi r)$, which vanishes for even $r\ne0$. With $\sum_{r\,\rm odd>0}r^{-4}=\pi^4/96$,

$$\frac S{M^3}=\frac1{16}+\frac2{\pi^4}\,\frac{\pi^4}{96}=\frac1{12}.$$

In $A$, the term $r=0$ contributes $2\cdot(2t/\pi)\cdot\tfrac18=t/(2\pi)$. Each of $r=\pm1$ contributes $-2t\cdot\tfrac12\cdot(-1/\pi)\cdot(1/\pi^2)=t/\pi^3$. All others vanish, since either $p_r$ or both its neighbours are zero. Therefore

$$\frac A{M^3}=t\left(\frac1{2\pi}+\frac2{\pi^3}\right),\qquad \sinh J=-\frac Ut\,\frac{\pi^3}{12(\pi^2+4)}\simeq-0.186\,\frac Ut .$$

At $U=4t$ this gives $J=-0.689$. Rings of 10 and 50 sites have $-0.686$ and $-0.689$, so the six-site value was already within 2% of the limit.

**Q.** Then I may use it at any $U$?

**A.** No, and the same formula shows why. With $E_T/M=-4t/\pi$ and $\gamma=1/\pi$, the energy per site is

$$\frac EM=-\frac{4t}\pi-\lambda t\,\frac{\pi^2+4}{\pi^3}+\frac U4 .$$

At $U=4t$ it is $-0.494\,t$, against $-0.273\,t$ for the sea and the exact Bethe-ansatz value $-0.574\,t$, so about 74% of the difference is recovered, less than on the six-site ring. The formula turns positive near $U=7.9\,t$. For $U\gg t$, $\lambda\simeq2|\sinh J|=(U/t)\,\pi^3/[6(\pi^2+4)]$, so the middle term tends to $-U/6$ and $E/M\simeq U/12$. But a state with one electron on every site has mean energy zero, so the true ground-state energy cannot be positive. The projected energy $\langle\Phi|\bar H|\Phi\rangle$ therefore fails at strong coupling, although $\bar H$ itself remains an exact rewriting of $H$ for every finite $J$. With the exact right eigenvector, projection on $\Phi$ would give the exact energy; with $\Phi$ in its place, nothing bounds the error.

An open shell is a separate limitation: $\Phi$ is then not unique, and $\gamma$ may differ between directions. The vertices still hold, but the contracted formulas and the quadratic for $J$ must be derived again. The remaining values for all these systems are in the numerical output.

## Calculated quantities

```
t = 1.0, U = 4.0 t (energies below in units of t)
5-site operator identity, largest error: 5.3e-15 t
same without three-body term: 0.3709 t
--- ring M=6, 3+3: n = 0.50000, gamma = 0.33333
S = 19, A = 52.00000 t, B = -52.00000 t
C = -0.00000 t, K = 0.00000 t
J = -0.677692, exp(J) = 0.507788, t_eff/t = 1.278317
<Hbar> at J=0: -2.000000 t; at projected J: -3.378330 t
exact ground-state energy = -3.668706 t
variational Gutzwiller: J = -0.76525, E = -3.537386 t
Gutzwiller mean energy at projected J = -3.520391 t
weight of Phi: H 0.68941, right 0.96432, left 0.35491
lambda = 0.477114, e^J-1 = -0.492212, e^-J-1 = 0.969326
kinetic energy E_T = -8.00000 t, sinh J = -0.730769
double couplings at J=0: all 0.66667 t
at projected J: min -0.30769, max 0.33853, rms 0.15576 t
<Hbar> at J=-2 (far below exact): -17.95935 t
--- ring M=8, 3+3: n = 0.37500, gamma = 0.30178
S = 37, A = 81.25483 t, B = -119.88225 t
C = -12.00000 t, K = -7.24264 t
J = -0.659802, exp(J) = 0.516953, t_eff/t = 1.229104
<Hbar> at J=0: -5.156854 t; at projected J: -6.575385 t
exact ground-state energy = -6.672196 t
variational Gutzwiller: J = -0.67260, E = -6.602733 t
Gutzwiller mean energy at projected J = -6.602333 t
weight of Phi: H 0.77395, right 0.98190, left 0.50321
--- torus 3x3, 5+5: n = 0.55556, gamma = 0.22222
S = 52, A = 208.00000 t, B = -176.00000 t
C = -32.00000 t, K = 32.00000 t
J = -0.508466, exp(J) = 0.601418, t_eff/t = 1.104358
<Hbar> at J=0: -4.888889 t; at projected J: -6.141182 t
--- half-filled rings of growing length
M = 10: J = -0.685515, <Hbar>/M = -0.518784 t
M = 50: J = -0.689149, <Hbar>/M = -0.495291 t
M = 4002: J = -0.689291, <Hbar>/M = -0.494319 t
infinite chain: S/M^3 = 0.083333, A/M^3 = 0.223658 t
infinite chain: -sinh(J) t/U = 0.186296, J = -0.689291
infinite chain: <Hbar>/M = -0.494318 t, t_eff/t = 1.273788
```
